# Loss of the Hebel–Slichter peak at strong coupling: an Einstein-phonon model: a program that tests the result

```python
"""Loss of the Hebel-Slichter peak in Eliashberg theory, Einstein spectrum.

Result under test: just below Tc the relaxation ratio is
    R = (1/T1)_super / (1/T1)_normal = 1 + C * v0**2,
    C = integral (-df/dw) [2 (Re d)^2 - (Im d)^2] dw,   d(w) = Delta(w)/w,
and C changes from positive to negative as inelastic damping grows.
Units: hbar = kB = 1, phonon energy Omega = omega_log = 1, mu* = 0.
lam: coupling; v0: pairing amplitude at the lowest Matsubara frequency,
with d normalized so that this amplitude is one in the linear problem.
Low-energy form: d = Delta0/(w + i Gamma); Gamma is the gap damping.
"""
import numpy as np
from scipy import constants, integrate, optimize, special

PI = np.pi
N_MATS = 160
INDEX = np.arange(N_MATS)


def fermi(x):
    return special.expit(-x)


def thermal_weight(w, T):
    return special.expit(w / T) * special.expit(-w / T) / T


def matsubara_kernels(T):
    def ell(k):
        return 1 / (1 + (2 * PI * T * k) ** 2)
    near = ell(INDEX[:, None] - INDEX)
    far = ell(INDEX[:, None] + INDEX + 1)
    normal = 2 * np.cumsum(ell(INDEX)) - 1
    return PI * T * (2 * INDEX + 1), near + far, near - far, normal


def critical_coupling(T):
    """Coupling for which T is the transition temperature."""
    wn, even, _, normal = matsubara_kernels(T)
    matrix = PI * T * (even - np.diag(normal))
    values, vectors = np.linalg.eigh(matrix / np.sqrt(np.outer(wn, wn)))
    s = vectors[:, -1] / np.sqrt(wn)
    return 1 / values[-1], s / s[0]


def ladder_terms(T, lam, w0, u, v, extra=0):
    """Real sources and scattering weights at energies w0 + integer."""
    K = 12 + int(3 * lam) + extra
    w = w0[:, None] + np.arange(-K, K + 1)
    bose = 1 / np.expm1(1 / T)
    emit = PI * lam / 2 * (bose + fermi((1 - w) / T))
    absorb = PI * lam / 2 * (bose + fermi((1 + w) / T))

    def psi_real(e):
        return special.digamma(0.5 + 1j * e / (2 * PI * T)).real
    source_w = w + lam / 2 * (psi_real(1 + w) - psi_real(1 - w))
    source_phi = np.zeros_like(w)
    for wm, um, vm in zip(PI * T * (2 * INDEX + 1), u, v):
        kernel = lam / (1 - (w - 1j * wm) ** 2)
        source_w -= 2 * PI * T * kernel.imag * (um - 1)
        source_phi += 2 * PI * T * kernel.real * vm
    return K, w, source_w, source_phi, emit, absorb


def linear_gap(T, w0, extra=0):
    """Real-axis d(w) at Tc from the tridiagonal energy ladder."""
    lam, s = critical_coupling(T)
    K, w, sw, sp, emit, absorb = ladder_terms(
        T, lam, w0, np.ones(N_MATS), s, extra)
    size = 2 * K + 1
    matrix = np.zeros((len(w0), size, size), complex)
    j = np.arange(size)
    matrix[:, j, j] = sw + 1j * (emit + absorb)
    matrix[:, j[1:], j[:-1]] = -1j * emit[:, 1:]
    matrix[:, j[:-1], j[1:]] = -1j * absorb[:, :-1]
    d = np.linalg.solve(matrix, sp[:, :, None])[:, :, 0]
    return lam, s, K, w, sw, d


def graded_grid(width, n=120):
    nodes, weights = np.polynomial.legendre.leggauss(n)
    top = np.arcsinh(0.5 / width)
    t = top * (nodes + 1) / 2
    return width * np.sinh(t), weights * top / 2 * width * np.cosh(t)


def onset(T, damping_factor=1.0, extra=0):
    """C; optionally rescales Im(1/d) only for |w| < 1/2."""
    lam, _ = critical_coupling(T)
    width = PI * lam / np.sinh(1 / T) / (1 + lam)
    w0, weights = graded_grid(width)
    lam, s, K, w, _, d = linear_gap(T, w0, extra)
    if damping_factor != 1.0:
        inverse = 1 / d[:, K]
        d[:, K] = 1 / (inverse.real + 1j * damping_factor * inverse.imag)
    density = thermal_weight(w, T) * (2 * d.real ** 2 - d.imag ** 2)
    return 2 * np.sum(weights[:, None] * density), w, weights, d, s


def poisson_check(T, extra):
    """Largest relative error of d returned to four Matsubara points."""
    C, w, weights, d, s = onset(T, extra=extra)
    errors = []
    for m in range(4):
        eta = PI * T * (2 * m + 1)
        back = -2 * eta / PI * np.sum(
            weights[:, None] * d.imag / (w ** 2 + eta ** 2))
        errors.append(abs(back / s[m] - 1))
    return max(errors), C, np.max(np.abs(w))


def low_energy(T):
    """Delta0, gap damping, and normal quasiparticle damping."""
    h = 1e-4
    lam, _, K, _, sw, d = linear_gap(T, np.array([0.0, h]))
    inverse = 1 / d[:, K]
    delta0 = h / inverse[1].real
    z0 = sw[1, K] / h
    normal = PI * lam / np.sinh(1 / T) / z0
    return delta0, delta0 * inverse[0].imag, normal


def local_onset(gamma, T):
    """C/Delta0^2 for d = Delta0/(w + i gamma)."""
    y = gamma / (2 * PI * T)
    return (1.5 * special.polygamma(2, 0.5 + y)
            + special.polygamma(1, 0.5 + y) / (2 * y)) / (2 * PI * T) ** 2


def matsubara_state(T, lam):
    wn, even, odd, normal = matsubara_kernels(T)
    u, v = np.ones(N_MATS), 0.3 * wn[0] / wn
    for _ in range(60000):
        W = wn + PI * T * lam * (normal + odd @ (u - 1))
        phi = PI * T * lam * (even @ v)
        root = np.hypot(W, phi)
        new_v = phi / root
        change = np.max(np.abs(new_v - v))
        u, v = W / root, new_v
        if change < 1e-12:
            return u, v
    raise RuntimeError("Matsubara iteration did not converge")


def relaxation(T, lam, n=300, elastic=0.0):
    """R, highest density of states (normal = 1), and v0."""
    nodes, weights = np.polynomial.legendre.leggauss(n)
    w0, weights = (nodes + 1) / 4, weights / 4
    u, v = matsubara_state(T, lam)
    _, w, sw, sp, emit, absorb = ladder_terms(T, lam, w0, u, v)
    factor = 2 * weights[:, None] * thermal_weight(w, T)
    x = np.ones(w.shape, complex)
    left, right = x.copy(), x.copy()
    old = np.inf
    for step in range(1, 4001):
        left[:, 1:], right[:, :-1] = x[:, :-1], x[:, 1:]
        plus = sw + sp + 1j * (emit * left + absorb * right + elastic * x)
        minus = sw - sp + 1j * (emit / left + absorb / right + elastic / x)
        x = np.sqrt(plus / minus)
        if step % 20 == 0:
            y = 1 / x
            excess = (x.real ** 2 + y.real ** 2) / 2 - 1
            ratio = 1 + np.sum(factor * excess)
            if abs(ratio - old) < 1e-8:
                return ratio, np.max((x + y).real) / 2, v[0]
            old = ratio
    raise RuntimeError("real-axis iteration did not converge")


# Continuation: the Poisson integral must return the Matsubara solution.
# Im d has a power-law tail, so this integral needs a long ladder; C does
# not, because its integrand carries the thermal weight.
short_error, short_C, short_end = poisson_check(0.30, 0)
long_error, long_C, long_end = poisson_check(0.30, 60)
print(f"Poisson error, ladder to {short_end:.1f} Omega: {short_error:.1e}")
print(f"Poisson error, ladder to {long_end:.1f} Omega: {long_error:.1e}")
assert long_error < 1e-5
assert abs(long_C - short_C) < 1e-6

# Normal damping from the self-energy integral just above the real axis.
T = 0.30
lam, _ = critical_coupling(T)
nodes, gauss = np.polynomial.legendre.leggauss(400)
shift = 1e-5 * np.tan(PI * nodes / 2)
bose = 1 / np.expm1(1 / T)
occupation = (2 * bose + 1 - fermi((-1 + shift) / T)
              + fermi((1 + shift) / T))
damping_integral = lam / 2 * PI / 2 * np.sum(gauss * occupation)
damping_formula = PI * lam / np.sinh(1 / T)
assert abs(damping_integral / damping_formula - 1) < 1e-3


# Complete Dynes relaxation rate at a small gap against digamma formula.
def dynes_excess(energy, gamma=0.5, gap=0.003):
    z = energy + 1j * gamma
    x = np.sqrt((z + gap) / (z - gap))
    excess = (x.real ** 2 + (1 / x).real ** 2) / 2 - 1
    return 2 * thermal_weight(energy, 1.0) * excess / gap ** 2


dynes_number = integrate.quad(dynes_excess, 0, 40, points=[0.5, 2, 8],
                              limit=300, epsabs=1e-7)[0]
assert abs(dynes_number / local_onset(0.5, 1.0) - 1) < 1e-3
threshold = optimize.brentq(lambda g: local_onset(g, 1.0), 0.1, 3)

# Low-energy form against the full real-axis result at weak damping.
delta0, gamma, _ = low_energy(0.10)
weak_full = onset(0.10)[0]
weak_local = delta0 ** 2 * local_onset(gamma, 0.10)
assert abs(weak_local / weak_full - 1) < 0.05

# Critical ratio and map.
t_star = optimize.brentq(lambda t: onset(t)[0], 0.15, 0.45, xtol=1e-6)
t_local = optimize.brentq(
    lambda t: low_energy(t)[1] / t - threshold, 0.15, 0.45, xtol=1e-6)
lam_star = critical_coupling(t_star)[0]
_, gamma_star, normal_star = low_energy(t_star)
print("Einstein model: energies in Omega, mu* = 0")
print("Tc/Omega  lambda  Gnormal/Tc  Ggap/Tc  C (dimensionless)")
for t in (0.10, 0.15, 0.20, 0.25, 0.30, 0.35, 0.40, 0.45, 0.50):
    C = onset(t)[0]
    assert (C > 0) == (t < t_star)
    _, gap_width, normal_width = low_energy(t)
    print(f"{t:.2f}  {critical_coupling(t)[0]:.4f}  "
          f"{normal_width / t:.5f}  {gap_width / t:.5f}  {C:.4f}")
print(f"critical Tc/Omega = {t_star:.4f}")
print(f"critical lambda = {lam_star:.3f}")
print(f"gap damping/Tc at crossing = {gamma_star / t_star:.4f}")
print(f"normal damping/Tc at crossing = {normal_star / t_star:.4f}")
print(f"low-energy threshold Gamma/Tc = {threshold:.4f}")
print(f"low-energy estimate of critical Tc/Omega = {t_local:.4f}")
kelvin = t_star * 0.010 * constants.e / constants.k
print(f"critical Tc for Omega = 10 meV: {kelvin:.2f} K")
print(f"C at Tc/Omega=0.10: full {weak_full:.3f}, local {weak_local:.3f}")
print(f"Im W(0) at Tc/Omega=0.30: {damping_formula:.5f} Omega")

# Change low-energy damping alone.
strong = onset(0.45)[0]
strong_less = onset(0.45, 0.1)[0]
weak = onset(0.15)[0]
raise_factor = 2 * 0.15 / low_energy(0.15)[1]
weak_more = onset(0.15, raise_factor)[0]
assert strong < 0 < strong_less
assert weak > 0 > weak_more
print(f"Tc/Omega=0.45: C {strong:.4f}; damping x0.1: {strong_less:.4f}")
print(f"Tc/Omega=0.15: C {weak:.4f}; "
      f"damping x{raise_factor:.1f}: {weak_more:.4f}")

# Nonlinear solution close to Tc must reproduce C.
lam_strong = critical_coupling(0.45)[0]
near_ratio, _, v0 = relaxation(0.999 * 0.45, lam_strong)
near_C = (near_ratio - 1) / v0 ** 2
assert abs(near_C / strong - 1) < 0.05
print(f"Tc/Omega=0.45, T/Tc=0.999: (R-1)/v0^2 = {near_C:.4f}")

# Relaxation curves at finite gap.
cases = (0.20, 1.1 * t_star, 0.45)
fractions = (0.98, 0.95, 0.90, 0.80, 0.70)
curves, edges = [], []
for t in cases:
    lam = critical_coupling(t)[0]
    results = [relaxation(r * t, lam) for r in fractions]
    curves.append([r[0] for r in results])
    edges.append(results[2][1])
assert max(curves[0]) > 1
assert max(curves[2]) < 1
print("R at Tc/Omega = " + ", ".join(f"{t:.4f}" for t in cases))
for i, fraction in enumerate(fractions):
    print(f"T/Tc={fraction:.2f}: "
          + "  ".join(f"{curve[i]:.4f}" for curve in curves))
print("highest DOS/normal at 0.9 Tc: "
      + "  ".join(f"{edge:.3f}" for edge in edges))

# Elastic scattering must not smear; the energy grid must be converged.
lam = critical_coupling(0.20)[0]
elastic_ratio = relaxation(0.18, lam, elastic=0.5)[0]
assert abs(elastic_ratio - curves[0][2]) < 1e-5
fine_ratio = relaxation(0.14, lam, n=450)[0]
assert abs(fine_ratio - curves[0][4]) < 2e-3
inelastic = PI * lam / np.sinh(1 / 0.20)
print(f"Tc/Omega=0.20: inelastic Im W(0) at Tc = {inelastic:.5f} Omega")
print(f"R at 0.9 Tc with elastic rate 0.5 Omega = {elastic_ratio:.4f}")
print(f"R at 0.7 Tc on finer grid = {fine_ratio:.4f}")
print("no test failed")
```

Printed output:

```
Poisson error, ladder to 22.5 Omega: 2.4e-05
Poisson error, ladder to 82.5 Omega: 1.0e-08
Einstein model: energies in Omega, mu* = 0
Tc/Omega  lambda  Gnormal/Tc  Ggap/Tc  C (dimensionless)
0.10  0.8895  0.00132  0.00121  3322.6345
0.15  1.3074  0.02853  0.02511  143.3427
0.20  1.8521  0.12370  0.10364  24.4691
0.25  2.5368  0.28810  0.23133  5.6648
0.30  3.3667  0.50281  0.39386  0.5699
0.35  4.3440  0.75467  0.59083  -1.1730
0.40  5.4698  1.03816  0.83048  -1.8261
0.45  6.7445  1.35178  1.11695  -2.0790
0.50  8.1684  1.69559  1.43890  -2.1814
critical Tc/Omega = 0.3115
critical lambda = 3.579
gap damping/Tc at crossing = 0.4360
normal damping/Tc at crossing = 0.5579
low-energy threshold Gamma/Tc = 0.8091
low-energy estimate of critical Tc/Omega = 0.3959
critical Tc for Omega = 10 meV: 36.15 K
C at Tc/Omega=0.10: full 3322.635, local 3322.473
Im W(0) at Tc/Omega=0.30: 0.75560 Omega
Tc/Omega=0.45: C -2.0790; damping x0.1: 37.7269
Tc/Omega=0.15: C 143.3427; damping x79.7: -0.6523
Tc/Omega=0.45, T/Tc=0.999: (R-1)/v0^2 = -2.0819
R at Tc/Omega = 0.2000, 0.3427, 0.4500
T/Tc=0.98: 1.2851  0.9259  0.8964
T/Tc=0.95: 1.3493  0.7929  0.7581
T/Tc=0.90: 1.2303  0.6144  0.5739
T/Tc=0.80: 0.8191  0.3890  0.3282
T/Tc=0.70: 0.4808  0.2338  0.1805
highest DOS/normal at 0.9 Tc: 2.172  1.345  1.387
Tc/Omega=0.20: inelastic Im W(0) at Tc = 0.07841 Omega
R at 0.9 Tc with elastic rate 0.5 Omega = 1.2303
R at 0.7 Tc on finer grid = 0.4808
no test failed
```
